# The Lateral Field at Pinch-Off in a Square-Law Thin-Film Transistor: test program

```python
"""Square-law channel at saturation onset and the failure of its approximation.

Result under test: V(x) = Vov*(1-sqrt(1-x/L)), lateral field magnitude
Vov/(2*L*sqrt(1-x/L)). The neglected lateral electrostatics supplies a charge
fraction of about lambda^2/(4*d^2), d = L-x, where d is well above lambda.
The corrected fields use its slow-variation form up to the drain. That form
gives a finite drain field, but is only a rough model within lambda of the drain.
Vov: gate overdrive; L, W: channel length and width; t_i, t_s: insulator and
film thicknesses; eps_i, eps_s: relative permittivities; V: channel potential;
lambda^2 = (eps_s/eps_i)*t_s*t_i + t_i^2/3.
Electrons form a sheet at the insulator interface; the film top has zero
normal field. The reduced equations measure V in Vov and x in L.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough parameters of an amorphous IGZO transistor on silicon dioxide.
length, width = 10e-6, 100e-6
t_i, t_s = 100e-9, 40e-9
eps_i, eps_s = 3.9, 10.0
mobility = 10e-4
overdrive, high_drain = 10.0, 20.0
temperature, mass_ratio = 300.0, 0.34
mobility_exponent = 0.4
contact_width_resistance = 0.10       # ohm metre, both contacts together
glass_conductivity = 1.0              # W/(m K)

lam = np.sqrt(eps_s / eps_i * t_s * t_i + t_i**2 / 3)
a = lam / length
field_unit = overdrive / length
to_MVcm = 1e-8
thermal_voltage = const.k * temperature / const.e
capacitance = const.epsilon_0 * eps_i / t_i

# Gradual-channel profiles from numerical integration of current continuity.
def position_from_potential(v, drain=1.0, gamma=0.0):
    integrand = lambda z: (1 - z)**(1 + gamma)
    return quad(integrand, 0, v)[0] / quad(integrand, 0, drain)[0]

for gamma in (0.0, mobility_exponent):
    power = 1 / (2 + gamma)
    for v in (0.1, 0.4, 0.7, 0.95):
        x = position_from_potential(v, gamma=gamma)
        assert abs(1 - (1 - x)**power - v) < 1e-9
        step = 1e-5
        dx = (position_from_potential(v + step, gamma=gamma)
              - position_from_potential(v - step, gamma=gamma))
        assert abs(2 * step / dx / (power * (1 - x)**(power - 1)) - 1) < 1e-5

below = 0.9
step = 1e-5
numeric_drain_field = step / (1 - position_from_potential(below - step, below))
formula_drain_field = (below - below**2 / 2) / (1 - below)
assert abs(numeric_drain_field / formula_drain_field - 1) < 2e-4
integrated_field = quad(lambda x: 0.5 / np.sqrt(1 - x), 0, 1)[0]
assert abs(integrated_field - 1) < 1e-7

# Two-dimensional Laplace problem with the square-law interface potential.
def two_dimensional_charge_excess(distances_nm):
    h, nx = 5.0, 400
    ni = round(t_i * 1e9 / h)
    nt = ni + round(t_s * 1e9 / h)
    distance = h * (nx - np.arange(nx + 1))
    w = np.zeros((nt + 1, nx + 1))
    w[ni] = np.sqrt(distance)
    w[:ni + 1, 0] = w[ni, 0] * np.arange(ni + 1) / ni
    w[ni:, 0] = w[ni, 0]
    index = -np.ones(w.shape, dtype=int)
    free = [(j, i) for j in range(1, nt + 1) if j != ni for i in range(1, nx)]
    for number, place in enumerate(free):
        index[place] = number
    rows, cols, values = [], [], []
    rhs = np.zeros(len(free))
    for number, (j, i) in enumerate(free):
        rows.append(number)
        cols.append(number)
        values.append(4.0)
        upper = j + 1 if j < nt else j - 1
        for place in ((j - 1, i), (upper, i), (j, i - 1), (j, i + 1)):
            if index[place] < 0:
                rhs[number] += w[place]
            else:
                rows.append(number)
                cols.append(index[place])
                values.append(-1.0)
    matrix = coo_matrix((values, (rows, cols)), shape=(len(free),) * 2).tocsc()
    solution = spsolve(matrix, rhs)
    for number, place in enumerate(free):
        w[place] = solution[number]
    excess = []
    for d in distances_nm:
        i = nx - round(d / h)
        center = w[ni, i]
        divergence = (eps_s * (w[ni + 1, i] - center)
                      - eps_i * (center - w[ni - 1, i])
                      + (eps_i + eps_s) / 2
                      * (w[ni, i - 1] + w[ni, i + 1] - 2 * center)) / h
        excess.append(-divergence / (eps_i * center / (t_i * 1e9)) - 1)
    return np.array(excess)

test_distances = np.array([300.0, 400.0, 600.0])
excess_2d = two_dimensional_charge_excess(test_distances)
excess_formula = (lam * 1e9)**2 / (4 * test_distances**2)
assert np.all(np.abs(excess_2d / excess_formula - 1) < 0.05)

# Decay length of the empty film and insulator, from a vertical eigenproblem.
h = 1.0
ni, nt = round(t_i * 1e9), round((t_i + t_s) * 1e9)
stiffness, weight = np.zeros((nt, nt)), np.zeros((nt, nt))
for cell in range(nt):
    eps = eps_i if cell < ni else eps_s
    for node in (cell - 1, cell):
        if node >= 0:
            stiffness[node, node] += eps / h
            weight[node, node] += eps * h / 2
    if cell > 0:
        stiffness[cell, cell - 1] -= eps / h
        stiffness[cell - 1, cell] -= eps / h
decay_length = 1 / np.sqrt(eigh(stiffness, weight, eigvals_only=True)[0])
assert abs(decay_length / (lam * 1e9) - 1) < 0.04

# Universal drain layer: u'' = u + 1/u', integrated with u as coordinate.
def drain_layer(u_end, u_start=-8.0):
    slope = -1 / u_start
    s_start = (slope**2 - u_start**2) / 2
    result = solve_ivp(lambda u, y: [1 / y[1], (u + 1 / y[1]) / y[1]],
                       (u_start, u_end), [s_start, slope], method="Radau",
                       rtol=1e-9, atol=1e-11)
    assert result.success
    return result.y[:, -1]

s_pinch, slope_pinch = drain_layer(0.0)
assert abs(slope_pinch**2 - 2 * s_pinch) < 1e-5
assert abs(drain_layer(0.0, -12.0)[0] - s_pinch) < 1e-5

def layer_prediction(v_end):
    effective_length = 1.0
    for _ in range(10):
        scale = np.sqrt(a / (2 * effective_length))
        s_end, slope = drain_layer((v_end - 1) / scale)
        effective_length = 1 - s_end * a
    scale = np.sqrt(a / (2 * effective_length))
    return effective_length, scale / a * slope, s_end

# Entire channel, with the current found from the specified drain position.
def integrate_channel(current, v_end, points=None):
    result = solve_ivp(
        lambda v, y: [1 / y[1], (v - 1 + current / y[1]) / (a**2 * y[1])],
        (0, v_end), [0.0, current], method="Radau", t_eval=points,
        rtol=1e-8, atol=1e-10)
    assert result.success
    return result.y

def full_channel(v_end):
    current = brentq(lambda k: integrate_channel(k, v_end)[0, -1] - 1,
                     0.49, 0.65, xtol=1e-9)
    return current, integrate_channel(current, v_end,
                                      np.linspace(0, v_end, 4001))

onset_current, onset = full_channel(1.0)
high_current, high = full_channel(high_drain / overdrive)
onset_layer = layer_prediction(1.0)
high_layer = layer_prediction(high_drain / overdrive)
for current, solution, layer in ((onset_current, onset, onset_layer),
                                 (high_current, high, high_layer)):
    assert abs(2 * current * layer[0] - 1) < 2e-3
    assert abs(solution[1, -1] / layer[1] - 1) < 2e-3

sample_distances = np.array([1000e-9, 300e-9, 100e-9, 10e-9])
gca_fields = 0.5 / np.sqrt(sample_distances / length)
full_fields = np.interp(1 - sample_distances / length, onset[0], onset[1])
assert abs(full_fields[0] / gca_fields[0] - 1) < 0.08
assert gca_fields[-1] > 1.5 * full_fields[-1]

# Classical accumulation layer: half its charge lies within delta.
y, delta, vt = sp.symbols("y delta vt", positive=True)
potential = -2 * vt * sp.log(1 + y / delta)
density_term = 2 * vt / delta**2 * sp.exp(potential / vt)
assert sp.simplify(sp.diff(potential, y, 2) - density_term) == 0
assert sp.simplify(sp.integrate(1 / (1 + y)**2, (y, 0, 1))
                   - sp.Rational(1, 2)) == 0

half_distance = lam / 2
half_voltage = overdrive * np.sqrt(half_distance / length)
half_field = overdrive / (2 * np.sqrt(length * half_distance))
power = 1 / (2 + mobility_exponent)
variable_mobility_field = (field_unit * power
                           * (half_distance / length)**(power - 1))
onset_field = onset[1, -1] * field_unit
high_field = high[1, -1] * field_unit
drain_density = capacitance * onset_current * overdrive / onset[1, -1] / const.e
diffusion_fraction = (thermal_voltage / overdrive * onset_current
                      / (a**2 * onset[1, -1]**3))
square_current = mobility * width * capacitance * overdrive**2 / (2 * length)
source_film_field = eps_i / eps_s * overdrive / t_i
source_delta = 2 * thermal_voltage / source_film_field
near_delta = source_delta * overdrive / half_voltage
peak_density = const.epsilon_0 * eps_s * source_film_field / (const.e * source_delta)
band_density = 2 * (2 * np.pi * mass_ratio * const.m_e * const.k * temperature
                    / const.h**2)**1.5
thermal_speed = np.sqrt(3 * const.k * temperature / (mass_ratio * const.m_e))

# Center temperature rise for uniform heating of a rectangle on thick glass.
rectangle_integral = 2 * (length * np.arcsinh(width / length)
                          + width * np.arcsinh(length / width))
numeric_integral = 4 * length * quad(
    lambda z: np.arcsinh(0.5 / z), 0, width / (2 * length))[0]
assert abs(numeric_integral / rectangle_integral - 1) < 1e-7
thermal_resistance = rectangle_integral / (
    2 * np.pi * glass_conductivity * length * width)
actual_onset_current = square_current * 2 * onset_current
actual_high_current = square_current * 2 * high_current

print(f"Channel length, width: {length*1e6:.0f}, {width*1e6:.0f} um")
print(f"Insulator, film thickness: {t_i*1e9:.0f}, {t_s*1e9:.0f} nm")
print(f"Relative permittivities, insulator and film: {eps_i:.1f}, {eps_s:.1f}")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs; temperature: {temperature:.0f} K")
print(f"Overdrive: {overdrive:.0f} V; effective mass ratio: {mass_ratio:.2f}")
print(f"Insulator capacitance: {capacitance*1e5:.2f} nF/cm2".replace(
    f"{capacitance*1e5:.2f}", f"{capacitance*1e5:.2f}"))
print(f"Square-law onset current: {square_current*1e6:.1f} uA")
print(f"Average lateral field: {field_unit*to_MVcm:.4f} MV/cm")
print(f"GCA drain field at VD={below*overdrive:.0f} V: "
      f"{formula_drain_field*field_unit*to_MVcm:.4f} MV/cm")
print(f"Electrostatic length lambda: {lam*1e9:.1f} nm")
print(f"Decay length from vertical eigenproblem: {decay_length:.1f} nm")
for d, numeric, formula in zip(test_distances, excess_2d, excess_formula):
    print(f"Neglected charge at {d:.0f} nm: 2D {100*numeric:.2f} %, "
          f"formula {100*formula:.2f} %")
print(f"GCA failure distance lambda/2, slow-variation estimate: {half_distance*1e9:.1f} nm")
print(f"There, GCA field: {half_field*to_MVcm:.4f} MV/cm; "
      f"remaining overdrive: {half_voltage:.3f} V")
print(f"There, lateral/insulator field ratio: {t_i/(2*half_distance):.3f}")
for d, gca, full in zip(sample_distances, gca_fields, full_fields):
    print(f"Field {d*1e9:.0f} nm from drain: GCA {gca*field_unit*to_MVcm:.4f}, "
          f"corrected {full*field_unit*to_MVcm:.4f} MV/cm")
print(f"Universal pinch-off coordinate s_p: {s_pinch:.4f}")
print(f"Corrected drain field at onset: {onset_field*to_MVcm:.4f} MV/cm")
print(f"Layer formula for this field: "
      f"{onset_layer[1]*field_unit*to_MVcm:.4f} MV/cm")
print(f"Drain electron density at onset: {drain_density*1e-4:.2e} cm^-2")
print(f"Current increase at onset: {100*(2*onset_current-1):.2f} %")
print(f"Higher drain voltage: {high_drain:.0f} V")
print(f"Pinch-off region there: {(high_layer[2]-s_pinch)*lam*1e9:.0f} nm")
print(f"Drain field there: {high_field*to_MVcm:.3f} MV/cm")
print(f"Current increase there: {100*(2*high_current-1):.2f} %")
print(f"Diffusion/drift at onset drain, drift-only solution without contact layer: {100*diffusion_fraction:.2f} %")
print(f"Drift speed at drain, {overdrive:.0f} V and {high_drain:.0f} V: "
      f"{mobility*onset_field*100:.2e}, {mobility*high_field*100:.2e} cm/s")
print(f"Thermal speed: {thermal_speed*100:.2e} cm/s")
print(f"Gate-dependent mobility exponent: {mobility_exponent:.1f}")
print(f"Its GCA field at lambda/2: {variable_mobility_field*to_MVcm:.4f} MV/cm")
print(f"Its neglected charge ratio at lambda/2, slow-variation estimate: {4*power*(1-power):.3f}")
print(f"Thick-film half-charge depth with GCA overdrive, source and lambda/2 from drain: "
      f"{source_delta*1e9:.2f}, {near_delta*1e9:.1f} nm")
print(f"Classical source peak density/band density: {peak_density/band_density:.2f}")
print(f"Source insulator field from overdrive: {overdrive/t_i*to_MVcm:.2f} MV/cm")
print(f"Contact resistance times width: {contact_width_resistance*100:.0f} ohm cm")
print(f"Contact voltage loss at onset: "
      f"{actual_onset_current*contact_width_resistance/width:.3f} V")
print(f"Glass thermal conductivity: {glass_conductivity:.1f} W/(m K)")
print(f"Center heating for uniform power, {overdrive:.0f} V and {high_drain:.0f} V: "
      f"{actual_onset_current*overdrive*thermal_resistance:.1f}, "
      f"{actual_high_current*high_drain*thermal_resistance:.1f} K")
print("all tests passed")
```

It prints:

```
Channel length, width: 10, 100 um
Insulator, film thickness: 100, 40 nm
Relative permittivities, insulator and film: 3.9, 10.0
Mobility: 10 cm2/Vs; temperature: 300 K
Overdrive: 10 V; effective mass ratio: 0.34
Insulator capacitance: 34.53 nF/cm2
Square-law onset current: 172.7 uA
Average lateral field: 0.0100 MV/cm
GCA drain field at VD=9 V: 0.0495 MV/cm
Electrostatic length lambda: 116.6 nm
Decay length from vertical eigenproblem: 119.0 nm
Neglected charge at 300 nm: 2D 3.89 %, formula 3.77 %
Neglected charge at 400 nm: 2D 2.15 %, formula 2.12 %
Neglected charge at 600 nm: 2D 0.95 %, formula 0.94 %
GCA failure distance lambda/2, slow-variation estimate: 58.3 nm
There, GCA field: 0.0655 MV/cm; remaining overdrive: 0.763 V
There, lateral/insulator field ratio: 0.858
Field 1000 nm from drain: GCA 0.0158, corrected 0.0166 MV/cm
Field 300 nm from drain: GCA 0.0289, corrected 0.0322 MV/cm
Field 100 nm from drain: GCA 0.0500, corrected 0.0540 MV/cm
Field 10 nm from drain: GCA 0.1581, corrected 0.0797 MV/cm
Universal pinch-off coordinate s_p: 0.8134
Corrected drain field at onset: 0.0839 MV/cm
Layer formula for this field: 0.0839 MV/cm
Drain electron density at onset: 1.30e+11 cm^-2
Current increase at onset: 0.95 %
Higher drain voltage: 20 V
Pinch-off region there: 316 nm
Drain field there: 0.876 MV/cm
Current increase there: 4.28 %
Diffusion/drift at onset drain, drift-only solution without contact layer: 1.62 %
Drift speed at drain, 10 V and 20 V: 8.39e+05, 8.76e+06 cm/s
Thermal speed: 2.00e+07 cm/s
Gate-dependent mobility exponent: 0.4
Its GCA field at lambda/2: 0.0838 MV/cm
Its neglected charge ratio at lambda/2, slow-variation estimate: 0.972
Thick-film half-charge depth with GCA overdrive, source and lambda/2 from drain: 1.33, 17.4 nm
Classical source peak density/band density: 3.27
Source insulator field from overdrive: 1.00 MV/cm
Contact resistance times width: 10 ohm cm
Contact voltage loss at onset: 0.174 V
Glass thermal conductivity: 1.0 W/(m K)
Center heating for uniform power, 10 V and 20 V: 22.2, 45.8 K
all tests passed
```
